# Donor–acceptor stabilisation in the two-level model, and the limits of 2V²/D: a program that tests the result

```python
"""
Result under test: two electrons in a donor orbital d, coupled by V to an
empty acceptor orbital a lying D higher, are stabilised by
    W = sqrt(D^2 + 4 V^2) - D,  which tends to 2 V^2 / D for |V| << D,
when d and a are orthonormal and the one-electron Hamiltonian is fixed.
Symbols: e_d, e_a orbital energies; D = e_a - e_d; delta = lowering of the
donor level; q = electrons transferred; S = overlap <d|a>;
b = V - e_d S; U_d, U_a, J = repulsions within d, within a, between d and a.
All energies are in eV.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import eigh


def level_drop(e_d, e_a, V, S=0.0):
    """Lowering of the donor level from the (generalised) eigenproblem."""
    h = np.array([[e_d, V], [V, e_a]])
    metric = np.array([[1.0, S], [S, 1.0]])
    return e_d - eigh(h, metric, eigvals_only=True)[0]


def pair_formula(D, V):
    return np.sqrt(D**2 + 4 * V**2) - D


# Annihilation operators for d-up, d-down, a-up, a-down in Fock space.
def annihilator(k):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    factors = [np.diag([1.0, -1.0])] * k + [lower] + [np.eye(2)] * (3 - k)
    result = np.eye(1)
    for factor in factors:
        result = np.kron(result, factor)
    return result


ops = [annihilator(k) for k in range(4)]
num = [c.T @ c for c in ops]
count = np.rint(np.diag(sum(num))).astype(int)


def fock_block(n_electrons, e_d, e_a, V, U_d=0.0, U_a=0.0, J=0.0):
    """Many-electron Hamiltonian restricted to n_electrons."""
    n_d, n_a = num[0] + num[1], num[2] + num[3]
    hop = ops[0].T @ ops[2] + ops[1].T @ ops[3]
    H = e_d * n_d + e_a * n_a + V * (hop + hop.T)
    H = H + U_d * num[0] @ num[1] + U_a * num[2] @ num[3] + J * n_d @ n_a
    keep = np.flatnonzero(count == n_electrons)
    return H[np.ix_(keep, keep)]


def many_electron_drop(n_electrons, *args, **kwargs):
    """Lowest uncoupled energy minus lowest coupled energy."""
    H = fock_block(n_electrons, *args, **kwargs)
    return np.diag(H).min() - np.linalg.eigvalsh(H)[0]


# Model parameters
e_d, e_a, V = -10.0, -2.0, -1.0
D = e_a - e_d
delta = level_drop(e_d, e_a, V)
W = many_electron_drop(2, e_d, e_a, V)
rule = 2 * V**2 / D

# Closed form against diagonalisation in the two-electron space.
assert abs(W - pair_formula(D, V)) < 1e-11

# Weak-coupling series from the symbolic eigenvalues, with D as energy unit.
x = sp.symbols("x", positive=True)
roots = list(sp.Matrix([[0, x], [x, 1]]).eigenvals())
lowest = min(roots, key=lambda r: float(r.subs(x, 0.1)))
series = sp.series(-2 * lowest, x, 0, 8).removeO()
assert sp.expand(series - (2 * x**2 - 2 * x**4 + 4 * x**6)) == 0

# Bounds and exact relative error, from weak to strong coupling.
for ratio in np.linspace(0.05, 3.0, 60):
    drop = level_drop(e_d, e_a, ratio * D)
    estimate = 2 * (ratio * D)**2 / D
    assert estimate * (1 - ratio**2) <= 2 * drop <= estimate
    assert abs(estimate / (2 * drop) - 1 - drop / D) < 1e-10

# Dependence on the number of electrons.
drops = [many_electron_drop(n, e_d, e_a, V) for n in (1, 2, 3, 4)]
for found, factor in zip(drops, (1, 2, 1, 0)):
    assert abs(found - factor * delta) < 1e-11

# Charge transfer and energy balance from the eigenvector.
vector = np.linalg.eigh(np.array([[e_d, V], [V, e_a]]))[1][:, 0]
q = 2 * vector[1]**2
gain = -4 * V * vector[0] * vector[1]
cost = q * D
R = np.sqrt(D**2 + 4 * V**2)
assert abs(q - (1 - D / R)) < 1e-12
assert abs(gain - 4 * V**2 / R) < 1e-12
assert abs(gain - cost - W) < 1e-11
step = 1e-3
slope = (many_electron_drop(2, e_d, e_a + step, V)
         - many_electron_drop(2, e_d, e_a - step, V)) / (2 * step)
assert abs(slope + q) < 1e-7
weak_vector = np.linalg.eigh(np.array([[0, 0.01 * D], [0.01 * D, D]]))[1][:, 0]
weak_ratio = (2 * weak_vector[1]**2 * D
              / abs(4 * 0.01 * D * weak_vector[0] * weak_vector[1]))
assert abs(weak_ratio - 0.5) < 1e-3

# Overlap: generalised eigenproblem against the orthogonalised two-level form.
for S_test in (-0.2, -0.05, 0.05, 0.2):
    for V_test in (-2.0, -1.0, 0.5):
        b_test = V_test - e_d * S_test
        V_new = b_test / np.sqrt(1 - S_test**2)
        D_new = (D - 2 * S_test * b_test) / (1 - S_test**2)
        assert D_new > 0
        exact = 2 * level_drop(e_d, e_a, V_test, S_test)
        assert abs(exact - pair_formula(D_new, V_new)) < 1e-10

S = 0.05
b = V - e_d * S
W_S = 2 * level_drop(e_d, e_a, V, S)
rule_S = 2 * b**2 / (D - 2 * S * b)
assert abs(rule_S / W_S - 1) < (b / D)**2
# Moving the energy zero to the donor level changes V but not the stabilisation.
shift = -e_d
V_shifted = V + shift * S
W_shifted = 2 * level_drop(e_d + shift, e_a + shift, V_shifted, S)
assert abs(W_shifted - W_S) < 1e-11
assert abs(2 * V_shifted**2 / D - W_S) < 0.02 * W_S
assert rule > 3 * W_S

# Electron repulsion: the relevant gap is the cost of moving one electron.
bare_d, bare_a = -19.0, -6.0
U_d, U_a, J = 9.0, 7.0, 4.0
D_CT = bare_a - bare_d + J - U_d
repulsion = dict(U_d=U_d, U_a=U_a, J=J)
ground = [np.diag(fock_block(n, bare_d, bare_a, 0.0, **repulsion)).min()
          for n in (1, 2, 3)]
removal_level = ground[1] - ground[0]
addition_level = ground[2] - ground[1]
level_gap = addition_level - removal_level
assert abs(level_gap - (D_CT + J)) < 1e-11
H2 = fock_block(2, bare_d, bare_a, V, **repulsion)
reference = int(np.argmin(np.diag(H2)))
coupling_sq = np.sum(np.delete(H2[:, reference], reference)**2)
assert abs(coupling_sq - 2 * V**2) < 1e-12
W_int = many_electron_drop(2, bare_d, bare_a, V, **repulsion)
V_weak = 0.01
W_weak = many_electron_drop(2, bare_d, bare_a, V_weak, **repulsion)
assert abs(W_weak / (2 * V_weak**2 / D_CT) - 1) < 1e-5
assert 2 * V**2 / level_gap < W_int

to_kj = constants.e * constants.N_A / 1000
print(f"donor energy e_d = {e_d:.1f} eV")
print(f"acceptor energy e_a = {e_a:.1f} eV")
print(f"coupling V = {V:.1f} eV, gap D = {D:.1f} eV")
print(f"ratio |V|/D = {abs(V) / D:.4f} (no unit)")
print(f"donor level lowering delta = {delta:.6f} eV")
print(f"pair stabilisation W = {W:.6f} eV = {W * to_kj:.2f} kJ/mol")
print(f"rule 2V^2/D = {rule:.6f} eV = {rule * to_kj:.2f} kJ/mol")
print(f"relative overestimate = {100 * (rule / W - 1):.3f} percent")
print(f"lower bound on W = {rule * (1 - (V / D)**2):.6f} eV")
print(f"transferred charge q = {q:.6f} electrons")
print(f"weak-coupling charge 2V^2/D^2 = {2 * V**2 / D**2:.6f} electrons")
print(f"coupling gain = {gain:.6f} eV")
print(f"promotion cost = {cost:.6f} eV")
print(f"slope dW/dD = {slope:.6f} (no unit)")
for n, value in zip((1, 2, 3, 4), drops):
    print(f"lowering with {n} electrons = {abs(value):.6f} eV")
print("scan at fixed D: |V| (eV), W (eV), rule (eV), overestimate (percent)")
for size in (0.5, 1.0, 2.0, 4.0):
    value = 2 * level_drop(e_d, e_a, size)
    guess = 2 * size**2 / D
    print(f"  {size:.1f}  {value:.6f}  {guess:.6f}  "
          f"{100 * (guess / value - 1):.2f}")
print(f"overlap example: S = {S:.2f} (no unit)")
print(f"invariant coupling b = V - e_d S = {b:.3f} eV")
print(f"stabilisation with overlap = {W_S:.6f} eV")
print(f"estimate 2b^2/(D - 2Sb) = {rule_S:.6f} eV")
print(f"estimate 2b^2/D = {2 * b**2 / D:.6f} eV")
print(f"V with energy zero at donor level = {V_shifted:.3f} eV")
print(f"stabilisation after moving the zero = {W_shifted:.6f} eV")
print(f"repulsion example: bare e_d = {bare_d:.1f} eV")
print(f"repulsion example: bare e_a = {bare_a:.1f} eV")
print(f"U_d = {U_d:.1f} eV, U_a = {U_a:.1f} eV, J = {J:.1f} eV")
print(f"removal level = {removal_level:.1f} eV")
print(f"addition level = {addition_level:.1f} eV")
print(f"removal-addition gap = {level_gap:.1f} eV")
print(f"one-electron transfer cost D_CT = {D_CT:.1f} eV")
print(f"total squared coupling = {coupling_sq:.3f} eV^2")
print(f"stabilisation with repulsion = {W_int:.6f} eV")
print(f"estimate 2V^2/D_CT = {2 * V**2 / D_CT:.6f} eV")
print(f"estimate with removal-addition gap = {2 * V**2 / level_gap:.6f} eV")
print("no test failed")
```

Printed output:

```
donor energy e_d = -10.0 eV
acceptor energy e_a = -2.0 eV
coupling V = -1.0 eV, gap D = 8.0 eV
ratio |V|/D = 0.1250 (no unit)
donor level lowering delta = 0.123106 eV
pair stabilisation W = 0.246211 eV = 23.76 kJ/mol
rule 2V^2/D = 0.250000 eV = 24.12 kJ/mol
relative overestimate = 1.539 percent
lower bound on W = 0.246094 eV
transferred charge q = 0.029857 electrons
weak-coupling charge 2V^2/D^2 = 0.031250 electrons
coupling gain = 0.485071 eV
promotion cost = 0.238860 eV
slope dW/dD = -0.029858 (no unit)
lowering with 1 electrons = 0.123106 eV
lowering with 2 electrons = 0.246211 eV
lowering with 3 electrons = 0.123106 eV
lowering with 4 electrons = 0.000000 eV
scan at fixed D: |V| (eV), W (eV), rule (eV), overestimate (percent)
  0.5  0.062258  0.062500  0.39
  1.0  0.246211  0.250000  1.54
  2.0  0.944272  1.000000  5.90
  4.0  3.313708  4.000000  20.71
overlap example: S = 0.05 (no unit)
invariant coupling b = V - e_d S = -0.500 eV
stabilisation with overlap = 0.061875 eV
estimate 2b^2/(D - 2Sb) = 0.062112 eV
estimate 2b^2/D = 0.062500 eV
V with energy zero at donor level = -0.500 eV
stabilisation after moving the zero = 0.061875 eV
repulsion example: bare e_d = -19.0 eV
repulsion example: bare e_a = -6.0 eV
U_d = 9.0 eV, U_a = 7.0 eV, J = 4.0 eV
removal level = -10.0 eV
addition level = 2.0 eV
removal-addition gap = 12.0 eV
one-electron transfer cost D_CT = 8.0 eV
total squared coupling = 2.000 eV^2
stabilisation with repulsion = 0.245022 eV
estimate 2V^2/D_CT = 0.250000 eV
estimate with removal-addition gap = 0.166667 eV
no test failed
```
